# Electron count and nuclear repulsion in HfCl4 with a hafnium core potential: test program

```python
# Result under test: neutral HfCl4 with a 60-electron core potential on Hf only
# has 80 explicit electrons, and its nuclear repulsion uses charge 12 on Hf:
#   E_nn = 4*12*17/R + 6*17^2/(R*sqrt(8/3)),  R = Hf-Cl bond length (bohr).
# Using 72 in the repulsion alone adds the false energy 4*60*17/R.
# "seen charge" = distance times electrostatic potential, in units of e.
# Internal units are Hartree atomic units; output is mostly in nm and eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, lib

lib.num_threads(1)
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
LIGHT_SPEED = 1.0 / const.fine_structure
Z_HF, Z_CL = 72, 17
BOND_NM = 0.23
bond = BOND_NM / BOHR_NM

# ---------- all-electron spherical Hf atom, local (Dirac-Slater) exchange ----------
log_r = np.linspace(np.log(1e-6), np.log(80.0), 2000)
r = np.exp(log_r)
weight = r * (log_r[1] - log_r[0])
exponents = 0.01 * 2.0 ** np.arange(27)
# occupations by angular momentum; the first core_shells[l] shells have n <= 4
occupations = {0: [2] * 6, 1: [6] * 4, 2: [10, 10, 2], 3: [14]}
core_shells = {0: 4, 1: 3, 2: 2, 3: 1}

radial_basis = {}
for l in occupations:
    f = r ** l * np.exp(-exponents[:, None] * r ** 2)
    f /= np.sqrt((f ** 2 * r ** 2) @ weight)[:, None]
    df = (l / r - 2 * exponents[:, None] * r) * f
    radial_basis[l] = (f, df, (f * (r ** 2 * weight)) @ f.T)


def solve_atom(inverse_c2):
    """Self-consistent atom; inverse_c2 = 0 is nonrelativistic, 1/c^2 is ZORA.
    Returns core and valence charge per radial cell and -V/T."""
    x = r * Z_HF ** (1 / 3) / 0.885
    potential = -(1 + (Z_HF - 1) / (1 + 0.536 * x) ** 2) / r
    for _ in range(500):
        kin_factor = 1.0 / (2.0 - potential * inverse_c2)
        core, valence, kinetic = np.zeros_like(r), np.zeros_like(r), 0.0
        for l, occ in occupations.items():
            f, df, overlap = radial_basis[l]
            t = (df * (kin_factor * r ** 2 * weight)) @ df.T
            t += l * (l + 1) * (f * (kin_factor * weight)) @ f.T
            v = (f * (potential * r ** 2 * weight)) @ f.T
            _, vectors = eigh(t + v, overlap)
            for k, number in enumerate(occ):
                vec = vectors[:, k]
                cell = number * (vec @ f) ** 2 * r ** 2 * weight
                kinetic += number * vec @ t @ vec
                if k < core_shells[l]:
                    core += cell
                else:
                    valence += cell
        cell = core + valence
        inside = np.cumsum(cell) - cell / 2
        outside = np.cumsum((cell / r)[::-1])[::-1] - cell / (2 * r)
        hartree = inside / r + outside
        density = cell / weight / (4 * np.pi * r ** 2)
        exchange = -(3 * density / np.pi) ** (1 / 3)
        new = -Z_HF / r + hartree + exchange
        change = np.max(np.abs(r * (new - potential)))
        if change < 1e-6:
            break
        potential = potential + 0.2 * (new - potential)
    assert change < 1e-6, "atom not self-consistent"
    pot_energy = cell @ (-Z_HF / r + hartree / 2 + 0.75 * exchange)
    return core, valence, -pot_energy / kinetic


nodes, node_weights = np.polynomial.legendre.leggauss(400)
t_nodes, t_weights = (nodes + 1) / 2, node_weights / 2


def potential_of_cloud(cells, distance):
    """Direct angular integral of 1/|D-r|, with cos(theta) = 1 - 2 t^2."""
    gap = np.sqrt((r[:, None] - distance) ** 2
                  + 4 * r[:, None] * distance * t_nodes ** 2)
    return cells @ ((2 * t_nodes / gap) @ t_weights)


core_nr, valence_nr, virial_ratio = solve_atom(0.0)
core_rel, valence_rel, _ = solve_atom(1.0 / LIGHT_SPEED ** 2)
assert abs(virial_ratio - 2) < 1e-4
seen, penetration = [], []
for core in (core_nr, core_rel):
    seen.append(Z_HF - bond * potential_of_cloud(core, bond))
    far_part = r > bond
    penetration.append(np.sum(core[far_part] * (1 - bond / r[far_part])))
    assert abs(seen[-1] - 12 - penetration[-1]) < 0.01 * penetration[-1] + 1e-9
    assert abs(seen[-1] - 12) < 0.02
core_outside = core_rel[r > bond].sum()
fragment_distance = 1.0 / BOHR_NM
fragment_charge = 12 - fragment_distance * potential_of_cloud(
    valence_rel, fragment_distance)
assert abs(fragment_charge) < 0.02

# ---------- the molecule ----------
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def build(length):
    atoms = [["Hf", (0.0, 0.0, 0.0)]]
    atoms += [["Cl", tuple(length * d)] for d in directions]
    return gto.M(atom=atoms, unit="Bohr", basis="def2-svp",
                 ecp={"Hf": "def2-svp"}, charge=0, spin=0, verbose=0)


def pair_sum(charges, coords):
    return sum(charges[i] * charges[j] / np.linalg.norm(coords[i] - coords[j])
               for i in range(len(charges)) for j in range(i))


mol = build(bond)
core_count = sum(2 * n ** 2 for n in range(1, 5))
explicit_count = Z_HF - core_count + 4 * Z_CL
assert core_count == mol.atom_nelec_core(0) == 60
assert explicit_count == mol.nelectron == 80
charges = np.array(mol.atom_charges(), dtype=float)
assert np.allclose(charges, [12, 17, 17, 17, 17])
coords = mol.atom_coords()
full_charges = charges.copy()
full_charges[0] = Z_HF
hf_cl = 4 * 12 * Z_CL / bond
cl_cl = 6 * Z_CL ** 2 / (bond * np.sqrt(8 / 3))
repulsion = hf_cl + cl_cl
repulsion_72 = pair_sum(full_charges, coords)
false_energy = 4 * 60 * Z_CL / bond
assert abs(repulsion - pair_sum(charges, coords)) < 1e-8
assert abs(repulsion - mol.energy_nuc()) < 1e-6
assert abs(repulsion_72 - repulsion - false_energy) < 1e-8

# range of the ECP terms beyond -12/r: Cl 1s function against Hf functions
ecp_diag = np.diag(mol.intor("ECPscalar"))
kin_diag = np.diag(mol.intor("int1e_kin"))
ao = mol.aoslice_by_atom()
cl_1s = ao[1, 2] + np.argmax(kin_diag[ao[1, 2]:ao[1, 3]])
ecp_at_cl = abs(ecp_diag[cl_1s])
ecp_at_hf = np.max(np.abs(ecp_diag[ao[0, 2]:ao[0, 3]]))
assert ecp_at_cl < 1e-5 and ecp_at_hf > 0.1

lengths_nm = [0.20, BOND_NM, 0.26]
energy = {}
dm = None
for length_nm in (BOND_NM, 0.20, 0.26):
    m = build(length_nm / BOHR_NM)
    mf = scf.RHF(m)
    mf.conv_tol = 1e-8
    energy[length_nm] = mf.kernel(dm0=dm)
    assert mf.converged
    if dm is None:
        dm = mf.make_rdm1()
right = np.array([energy[q] for q in lengths_nm])
wrong = right + np.array([4 * 60 * Z_CL * BOHR_NM / q for q in lengths_nm])
assert right[1] < right[0] and right[1] < right[2]
assert wrong[0] > wrong[1] > wrong[2]

probe = np.array([0.0, 0.0, 5.0 / BOHR_NM])
with mol.with_rinv_origin(probe):
    electron_potential = np.einsum("ij,ji->", dm, mol.intor("int1e_rinv"))
probe_gap = np.linalg.norm(coords - probe, axis=1)
net_12 = probe[2] * (np.sum(charges / probe_gap) - electron_potential)
net_72 = probe[2] * (np.sum(full_charges / probe_gap) - electron_potential)
assert abs(net_12) < 0.01 and abs(net_72 - 60) < 0.01

# neglected effects for this geometry
penetration_ev = [4 * Z_CL * p / bond * HARTREE_EV for p in penetration]
shifted = build((BOND_NM + 0.005) / BOHR_NM).energy_nuc()

print(f"electrons in shells n = 1 to 4: {core_count}")
print(f"explicit electrons on Hf: {Z_HF - core_count}")
print(f"electrons on four Cl: {4 * Z_CL}")
print(f"all-electron count of HfCl4: {Z_HF + 4 * Z_CL}")
print(f"explicit electrons in HfCl4: {mol.nelectron}")
print(f"Hf charge read from ECP data: {charges[0]:.0f} e")
print(f"Hf-Cl bond length (rough input): {BOND_NM:.3f} nm")
print(f"same bond length: {bond:.4f} bohr")
print(f"Cl-Cl distance: {np.linalg.norm(coords[1] - coords[2]) * BOHR_NM:.4f} nm")
print(f"Hf-Cl repulsion, charge 12: {hf_cl * HARTREE_EV:.1f} eV")
print(f"Cl-Cl repulsion: {cl_cl * HARTREE_EV:.1f} eV")
print(f"total repulsion, charge 12: {repulsion * HARTREE_EV:.1f} eV")
print(f"total repulsion, charge 12: {repulsion:.3f} hartree")
print(f"total repulsion, charge 72: {repulsion_72 * HARTREE_EV:.1f} eV")
print(f"total repulsion, charge 72: {repulsion_72:.3f} hartree")
print(f"false energy from charge 72: {false_energy * HARTREE_EV:.1f} eV")
print(f"false energy from charge 72: {false_energy:.3f} hartree")
print(f"false outward breathing force: "
      f"{false_energy * HARTREE_EV / BOND_NM:.0f} eV/nm")
for q, a, b in zip(lengths_nm, right - right[1], wrong - wrong[1]):
    print(f"RHF energy relative to {BOND_NM:.2f} nm, at {q:.2f} nm: "
          f"charge 12 {a * HARTREE_EV:.3f} eV, charge 72 {b * HARTREE_EV:.1f} eV")
print(f"RHF total energy at {BOND_NM:.2f} nm: {right[1]:.5f} hartree")
print(f"net charge seen at 5 nm on the z axis, Hf charge 12: {net_12:.5f} e")
print(f"net charge seen at 5 nm on the z axis, Hf charge 72: {net_72:.5f} e")
print(f"short-range ECP energy of Cl 1s function: {ecp_at_cl * HARTREE_EV:.1e} eV")
print(f"largest short-range ECP energy, Hf functions: {ecp_at_hf * HARTREE_EV:.1f} eV")
print(f"atom virial ratio -V/T, nonrelativistic: {virial_ratio:.6f}")
print(f"Hf core charge seen at Cl, nonrelativistic: {seen[0]:.6f} e")
print(f"Hf core charge seen at Cl, ZORA: {seen[1]:.6f} e")
print(f"core electrons beyond the Cl distance, ZORA: {core_outside:.2e}")
print(f"Hf atom charge seen at 1 nm, ZORA: {fragment_charge:.2e} e")
print(f"neglected penetration at Cl nuclei, nonrelativistic: {penetration_ev[0]:.2e} eV")
print(f"neglected penetration at Cl nuclei, ZORA: {penetration_ev[1]:.2e} eV")
print(f"repulsion change for +0.005 nm bond: "
      f"{(shifted - repulsion) * HARTREE_EV:.1f} eV")
print("all assertions hold")
```

Running it gives:

```
electrons in shells n = 1 to 4: 60
explicit electrons on Hf: 12
electrons on four Cl: 68
all-electron count of HfCl4: 140
explicit electrons in HfCl4: 80
Hf charge read from ECP data: 12 e
Hf-Cl bond length (rough input): 0.230 nm
same bond length: 4.3464 bohr
Cl-Cl distance: 0.3756 nm
Hf-Cl repulsion, charge 12: 5108.7 eV
Cl-Cl repulsion: 6648.0 eV
total repulsion, charge 12: 11756.7 eV
total repulsion, charge 12: 432.051 hartree
total repulsion, charge 72: 37300.4 eV
total repulsion, charge 72: 1370.765 hartree
false energy from charge 72: 25543.7 eV
false energy from charge 72: 938.714 hartree
false outward breathing force: 111060 eV/nm
RHF energy relative to 0.23 nm, at 0.20 nm: charge 12 7.503 eV, charge 72 3839.1 eV
RHF energy relative to 0.23 nm, at 0.23 nm: charge 12 0.000 eV, charge 72 0.0 eV
RHF energy relative to 0.23 nm, at 0.26 nm: charge 12 1.680 eV, charge 72 -2945.7 eV
RHF total energy at 0.23 nm: -1885.23441 hartree
net charge seen at 5 nm on the z axis, Hf charge 12: 0.00000 e
net charge seen at 5 nm on the z axis, Hf charge 72: 60.00000 e
short-range ECP energy of Cl 1s function: 4.7e-15 eV
largest short-range ECP energy, Hf functions: 16983.4 eV
atom virial ratio -V/T, nonrelativistic: 2.000030
Hf core charge seen at Cl, nonrelativistic: 12.000007 e
Hf core charge seen at Cl, ZORA: 12.000029 e
core electrons beyond the Cl distance, ZORA: 3.36e-04
Hf atom charge seen at 1 nm, ZORA: 9.66e-08 e
neglected penetration at Cl nuclei, nonrelativistic: 3.13e-03 eV
neglected penetration at Cl nuclei, ZORA: 1.23e-02 eV
repulsion change for +0.005 nm bond: -250.1 eV
all assertions hold
```
